# Lopsided Barriers Transmit Equally Both Ways: What Tunnelling Rectification Requires: test program

```python
"""Reciprocity and rectification in coherent single-channel tunnelling.

Result under test: at fixed energy a static barrier transmits equally from
both sides. With equal lead temperatures, I(V) differs from -I(-V) only if
T(e;V) differs from T(e;-V), e being measured from the midpoint of the two
electrochemical potentials. The exponential part of the polarity ratio is
  ln[T(u)/T(-u)] = -4 u Integral (1/2 - s) m/kappa dx   (atomic units),
u: bias energy, positive when left-lead electrons are raised; s(x): fraction
of the bias dropped up to x; m: oxide mass; kappa: decay constant at u = 0.
Energies are in eV and lengths in nm unless converted. Metal mass is 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.special import digamma, expit

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
KB = sc.k / sc.e
G0 = 2 * sc.e**2 / sc.h

# Rough typical inputs for thin hafnia films between metals
WIDTH, HIGH, LOW, MASS, FERMI = 3.0, 2.8, 2.0, 0.2, 5.0
BIAS, ROOM, HOT = 0.5, 300.0, 358.0
EPS_HAFNIA, EPS_ALUMINA, EPS_OPTICAL = 20.0, 9.0, 4.0
ALUMINA_HEIGHT, GAP, SCREENING = 2.8, 5.8, 0.05
BREAKDOWN, ATTEMPT = 6.0, 1.0

SLICES = 300
Z = (np.arange(SLICES) + 0.5) / SLICES
GRID = np.linspace(-1.5, 1.5, 401)
STEP = GRID[1] - GRID[0]


def transmit(energy, barrier, mass, width, kin_in, kin_out, gap=np.inf):
    """Flux transmission for a wave arriving at the first slice."""
    v_in = np.sqrt(2 * kin_in / HARTREE)
    v_out = np.sqrt(2 * kin_out / HARTREE)
    h = width / len(barrier) / BOHR
    psi, slope = np.ones_like(energy, dtype=complex), 1j * v_out
    for top, m0 in zip(barrier[::-1], mass[::-1]):
        m = m0 * (1 - (top - energy) / gap)
        q = np.sqrt(2 * m * (top - energy) / HARTREE + 1e-14j)
        c, s = np.cosh(q * h), np.sinh(q * h) * m / q
        psi, slope = c * psi - s * slope, c * slope - s * (q / m)**2 * psi
    incoming = (psi + slope / (1j * v_in)) / 2
    return v_out / v_in / np.abs(incoming)**2


def both_ways(device, bias, energy, side=0.0, gap=np.inf):
    """Transmission from left and from right; side = transverse energy."""
    width, height, mass, share = device
    barrier = height + bias * (0.5 - share) + side / mass
    kin_left = energy + FERMI - bias / 2 - side
    kin_right = energy + FERMI + bias / 2 - side
    forward = transmit(energy, barrier, mass, width, kin_left, kin_right, gap)
    backward = transmit(energy, barrier[::-1], mass[::-1], width,
                        kin_right, kin_left, gap)
    return forward, backward


def current(device, bias, temp=ROOM, frozen=False, pinned=False,
            side=0.0, gap=np.inf):
    """Right-going minus left-going electron current, in ampere."""
    forward, backward = both_ways(device, 0.0 if frozen else bias,
                                  GRID, side, gap)
    centre = bias / 2 if pinned else 0.0
    f_left = expit(-(GRID - centre - bias / 2) / (KB * temp))
    f_right = expit(-(GRID - centre + bias / 2) / (KB * temp))
    return G0 * STEP * np.sum(forward * f_left - backward * f_right)


def polarity_ratio(device, bias=BIAS, **options):
    return -current(device, bias, **options) / current(device, -bias, **options)


def exponent_rule(device, bias):
    """Exponential part of ln[T(u)/T(-u)] at the midpoint energy."""
    width, height, mass, share = device
    kappa = np.sqrt(2 * mass * height / HARTREE)
    return -4 * bias / HARTREE * np.mean((0.5 - share) * mass / kappa) \
        * width / BOHR


def log_ratio(device, bias):
    """The same logarithm from the full transmission."""
    mid = np.array([0.0])
    return float(np.log(both_ways(device, bias, mid)[0][0]
                        / both_ways(device, -bias, mid)[0][0]))


def lattice_scattering(energy, bias, fermi_left, fermi_right, a=0.005):
    """Finite-difference scattering states of the trapezoid, both sides."""
    n, pad = int(round(WIDTH / a)), 5
    site = np.arange(-pad, n + pad + 1)
    bond = np.arange(-pad - 0.5, n + pad + 1)
    bottom_l, bottom_r = bias / 2 - fermi_left, -bias / 2 - fermi_right
    line = HIGH + bias / 2 + (LOW - HIGH - bias) * site / n
    pot = np.where(site < 0, bottom_l, np.where(site > n, bottom_r, line))
    pot[site == 0] = (bottom_l + line[site == 0]) / 2
    pot[site == n] = (bottom_r + line[site == n]) / 2
    hop = 0.5 / np.where((bond > 0) & (bond < n), MASS, 1.0) / (a / BOHR)**2
    ka_l = np.arccos(1 - (energy - bottom_l) / HARTREE / (2 * hop[0]))
    ka_r = np.arccos(1 - (energy - bottom_r) / HARTREE / (2 * hop[-1]))
    band = np.zeros((3, len(site)), dtype=complex)
    band[1] = (energy - pot) / HARTREE - hop[:-1] - hop[1:]
    band[1, 0] += hop[0] * np.exp(1j * ka_l)
    band[1, -1] += hop[-1] * np.exp(1j * ka_r)
    band[0, 1:] = hop[1:-1]
    band[2, :-1] = hop[1:-1]
    flux_l, flux_r = hop[0] * np.sin(ka_l), hop[-1] * np.sin(ka_r)
    source = np.zeros((len(site), 2), dtype=complex)
    source[0, 0], source[-1, 1] = 2j * flux_l, 2j * flux_r
    wave = solve_banded((1, 1), band, source)
    bare_lr, bare_rl = abs(wave[-1, 0])**2, abs(wave[0, 1])**2
    reflect_l = abs(wave[0, 0] - 1)**2
    return (bare_lr * flux_r / flux_l, bare_rl * flux_l / flux_r,
            reflect_l, bare_lr, bare_rl)


uniform_mass = np.full(SLICES, MASS)
slope_height = HIGH + (LOW - HIGH) * Z
film = (WIDTH, slope_height, uniform_mass, Z)
mean_height = (HIGH + LOW) / 2
symmetric = (WIDTH, np.full(SLICES, mean_height), uniform_mass, Z)
in_hafnia = Z < 2 / 3
inverse_eps = np.where(in_hafnia, 1 / EPS_HAFNIA, 1 / EPS_ALUMINA)
bilayer_share = (np.cumsum(inverse_eps) - inverse_eps / 2) / inverse_eps.sum()
bilayer = (WIDTH, np.where(in_hafnia, LOW, ALUMINA_HEIGHT),
           uniform_mass, bilayer_share)

# Equal transmission from both sides, checked by two numerical methods
for test_energy in (0.0, 1.0, 3.5):
    lat = lattice_scattering(test_energy, BIAS, FERMI, FERMI)
    sli = both_ways(film, BIAS, np.array([test_energy]))
    assert abs(lat[0] / lat[1] - 1) < 1e-6
    assert abs(sli[0][0] / sli[1][0] - 1) < 1e-8
    assert abs(sli[0][0] / lat[0] - 1) < 1e-2  # lattice spacing error
    assert abs(lat[0] + lat[2] - 1) < 1e-7
    if test_energy == 0.0:
        lattice_mid = lat
trap = lattice_scattering(0.0, 0.0, 8.0, 3.0)
assert abs(trap[0] / trap[1] - 1) < 1e-6
assert abs(trap[3] / trap[4] / (8.0 / 3.0) - 1) < 1e-2

# No current at equilibrium, from separately computed directions
one_way = G0 * STEP * np.sum(both_ways(film, 0.0, GRID)[0]
                             * expit(-GRID / (KB * ROOM)))
equilibrium = abs(current(film, 0.0)) / one_way
assert equilibrium < 1e-9

# Which profiles rectify
ratio_frozen = polarity_ratio(film, frozen=True)
ratio_symmetric = polarity_ratio(symmetric)
ratio_pinned = polarity_ratio(symmetric, frozen=True, pinned=True)
i_plus, i_minus = current(film, BIAS), current(film, -BIAS)
ratio_film = -i_plus / i_minus
ratio_bilayer = polarity_ratio(bilayer)
assert abs(ratio_frozen - 1) < 1e-8
assert abs(ratio_symmetric - 1) < 1e-8
assert abs(np.log(ratio_pinned)) > 0.5
assert abs(np.log(ratio_film)) > 0.01
assert abs(np.log(ratio_bilayer)) > abs(np.log(ratio_film))

# The even part of the current comes only from the change of T with polarity
t_plus = both_ways(film, BIAS, GRID)[0]
t_minus = both_ways(film, -BIAS, GRID)[0]
window = expit(-(GRID - BIAS / 2) / (KB * ROOM)) \
    - expit(-(GRID + BIAS / 2) / (KB * ROOM))
even_part = G0 * STEP * np.sum((t_plus - t_minus) * window)
assert abs(i_plus + i_minus - even_part) < 1e-8 * i_plus

# Exponent rule: growth with thickness removes the interface factors
growth = {}
for name, dev in (("film", film), ("bilayer", bilayer)):
    thin, thick = (20.0,) + dev[1:], (40.0,) + dev[1:]
    full = log_ratio(thick, BIAS) - log_ratio(thin, BIAS)
    rule = exponent_rule(thick, BIAS) - exponent_rule(thin, BIAS)
    assert abs(full / rule - 1) < 0.03  # higher orders in the bias
    growth[name] = (full / 20, rule / 20)
kappa_mean = np.sqrt(2 * MASS * mean_height / HARTREE) / BOHR
small_tilt = kappa_mean * WIDTH * (HIGH - LOW) * BIAS / (12 * mean_height**2)
assert abs(small_tilt / exponent_rule(film, BIAS) - 1) < 0.03

# Neglected effects, sized for the same film
nodes, weights = np.polynomial.legendre.leggauss(16)
side_energy, side_weight = 0.3 * (nodes + 1), 0.3 * weights
per_area = 1 / (2 * np.pi * HARTREE) / (BOHR * 1e-7)**2
j_plus, j_minus = (per_area * sum(
    w * current(film, b, side=e) for e, w in zip(side_energy, side_weight))
    for b in (BIAS, -BIAS))
hot_gain = current(film, BIAS, temp=HOT) / i_plus
hop_barrier = np.max(slope_height - BIAS * (0.5 - Z)) - BIAS / 2
over_top = G0 * KB * HOT * np.exp(-hop_barrier / (KB * HOT)) / abs(i_minus)
image = (digamma(Z) + digamma(1 - Z) + 2 * np.euler_gamma) \
    * HARTREE * BOHR / (4 * EPS_OPTICAL * WIDTH)
rounded = (WIDTH, np.maximum(slope_height + image, 0.0), uniform_mass, Z)
image_gain = current(rounded, BIAS) / i_plus
gap_gain = current(film, BIAS, gap=GAP) / i_plus
lost = SCREENING * EPS_HAFNIA / (WIDTH + 2 * SCREENING * EPS_HAFNIA)
screened = (WIDTH, slope_height, uniform_mass, lost + (1 - 2 * lost) * Z)
action = np.mean(np.sqrt(2 * MASS * slope_height / HARTREE)) * WIDTH / BOHR
trap_rate = ATTEMPT * sc.e * np.exp(-action) / (2 * sc.hbar)
trap_density = j_plus / (sc.e * trap_rate)
peak_field = 10 * (HIGH - LOW + BIAS) / WIDTH
alumina_part = (1 / EPS_ALUMINA) / (1 / EPS_ALUMINA + 2 / EPS_HAFNIA)

print(f"film: width {WIDTH} nm, left/right barrier {HIGH}/{LOW} eV")
print(f"oxide mass {MASS} m_e, metal Fermi energy {FERMI} eV")
print(f"bias {BIAS} V, temperature {ROOM:.0f} K")
print(f"T at midpoint, +bias, from left:  {t_plus[200]:.5e}")
t_back = both_ways(film, BIAS, GRID)[1][200]
print(f"T at midpoint, +bias, from right: {t_back:.5e}")
print(f"same, lattice method: {lattice_mid[0]:.5e}, {lattice_mid[1]:.5e}")
print(f"T at midpoint, -bias, from left:  {t_minus[200]:.5e}")
print("trap case: zero bias, Fermi energies 8 eV left, 3 eV right")
print(f"  ratio of bare |t|^2, left/right incidence: {trap[3]/trap[4]:.3f}")
print(f"  ratio of flux transmissions: {trap[0]/trap[1]:.6f}")
print(f"equilibrium net/one-way current: {equilibrium:.1e}")
print("polarity ratio |I(+V)/I(-V)|:")
print(f"  lopsided film, profile frozen at midpoint: {ratio_frozen:.6f}")
print(f"  symmetric film ({mean_height:.1f} eV), tilted by bias: "
      f"{ratio_symmetric:.6f}")
print(f"  symmetric static film pinned to right lead: {ratio_pinned:.3f}")
print(f"  lopsided film, tilted by bias: {ratio_film:.4f}")
print(f"  hafnia/alumina bilayer: {ratio_bilayer:.4f}")
for b in (0.1, 0.3):
    print(f"  at {b} V: film {polarity_ratio(film, b):.4f}, "
          f"bilayer {polarity_ratio(bilayer, b):.4f}")
print(f"film current per channel: {i_plus:.4e} A (+), {i_minus:.4e} A (-)")
print(f"mean decay constant {kappa_mean:.3f} 1/nm")
print(f"film ln[T(+)/T(-)] at midpoint: full {log_ratio(film, BIAS):.4f}, "
      f"rule {exponent_rule(film, BIAS):.4f}")
print(f"  small-tilt formula: {small_tilt:.4f}")
print(f"bilayer ln[T(+)/T(-)]: full {log_ratio(bilayer, BIAS):.4f}, "
      f"rule {exponent_rule(bilayer, BIAS):.4f}")
for name in growth:
    print(f"{name} growth per nm (20 to 40 nm): full {growth[name][0]:.5f}, "
          f"rule {growth[name][1]:.5f}")
print(f"bilayer: hafnia 2 nm, {LOW} eV, permittivity {EPS_HAFNIA:.0f}")
print(f"  alumina 1 nm, {ALUMINA_HEIGHT} eV, permittivity {EPS_ALUMINA:.0f}")
print(f"  alumina share of bias {alumina_part:.3f}, "
      f"its field {10*alumina_part*BIAS:.2f} MV/cm")
print("neglected effects for the lopsided film:")
print(f"  all transverse momenta: J(+) {j_plus:.3e} A/cm2, "
      f"ratio {-j_plus/j_minus:.4f}")
print(f"  {HOT:.0f} K: current x {hot_gain:.3f}, "
      f"ratio {polarity_ratio(film, temp=HOT):.4f}")
print(f"  over-barrier/tunnel current at {HOT:.0f} K: {over_top:.1e}")
print(f"  image force (optical permittivity {EPS_OPTICAL:.0f}): "
      f"current x {image_gain:.2f}, ratio {polarity_ratio(rounded):.4f}")
print(f"  two-band gap {GAP} eV: current x {gap_gain:.1f}, "
      f"ratio {polarity_ratio(film, gap=GAP):.4f}")
print(f"  electrode screening {SCREENING} nm: oxide keeps "
      f"{1-2*lost:.2f} of bias, ratio {polarity_ratio(screened):.4f}")
print(f"  peak field {peak_field:.2f} MV/cm, "
      f"rough breakdown input {BREAKDOWN:.1f} MV/cm")
print(f"  trap density matching direct current: {trap_density:.1e} 1/cm2 "
      f"(attempt energy {ATTEMPT:.0f} eV)")
print("done: every assertion held")
```

Output:

```
film: width 3.0 nm, left/right barrier 2.8/2.0 eV
oxide mass 0.2 m_e, metal Fermi energy 5.0 eV
bias 0.5 V, temperature 300 K
T at midpoint, +bias, from left:  1.98087e-09
T at midpoint, +bias, from right: 1.98087e-09
same, lattice method: 1.98074e-09, 1.98074e-09
T at midpoint, -bias, from left:  1.87879e-09
trap case: zero bias, Fermi energies 8 eV left, 3 eV right
  ratio of bare |t|^2, left/right incidence: 2.664
  ratio of flux transmissions: 1.000000
equilibrium net/one-way current: 3.1e-16
polarity ratio |I(+V)/I(-V)|:
  lopsided film, profile frozen at midpoint: 1.000000
  symmetric film (2.4 eV), tilted by bias: 1.000000
  symmetric static film pinned to right lead: 10.955
  lopsided film, tilted by bias: 1.0571
  hafnia/alumina bilayer: 0.5840
  at 0.1 V: film 1.0107, bilayer 0.9005
  at 0.3 V: film 1.0330, bilayer 0.7282
film current per channel: 9.9422e-14 A (+), -9.4049e-14 A (-)
mean decay constant 3.549 1/nm
film ln[T(+)/T(-)] at midpoint: full 0.0529, rule 0.0623
  small-tilt formula: 0.0616
bilayer ln[T(+)/T(-)]: full -0.5219, rule -0.5284
film growth per nm (20 to 40 nm): full 0.02085, rule 0.02076
bilayer growth per nm (20 to 40 nm): full -0.17635, rule -0.17613
bilayer: hafnia 2 nm, 2.0 eV, permittivity 20
  alumina 1 nm, 2.8 eV, permittivity 9
  alumina share of bias 0.526, its field 2.63 MV/cm
neglected effects for the lopsided film:
  all transverse momenta: J(+) 9.131e-01 A/cm2, ratio 1.0514
  358 K: current x 1.011, ratio 1.0573
  over-barrier/tunnel current at 358 K: 1.1e-25
  image force (optical permittivity 4): current x 4.84, ratio 1.0589
  two-band gap 5.8 eV: current x 96.1, ratio 1.1137
  electrode screening 0.05 nm: oxide keeps 0.60 of bias, ratio 1.0311
  peak field 4.33 MV/cm, rough breakdown input 6.0 MV/cm
  trap density matching direct current: 3.1e+08 1/cm2 (attempt energy 1 eV)
done: every assertion held
```
